**Intact and inserted gallium sites at one arsenic dimer**

The program studies a round-parameter model, not a GaAs slab, in which a Ga atom at lateral position x and height z binds to an As dimer of length d. It asserts that the bare dimer has one minimum, and that with Ga the reduced energy U(d) has two minima separated by a maximum. Steepest descents in the full model reproduce both minima, and a flood-fill search in x, z and d reproduces the connecting energy. Descents from above end at the intact site, 0.37 eV above the inserted one, while a counter-case with stronger Ga bonds and a broader bond-order switch inserts spontaneously. The diffusion formula, with K the inserted-to-intact population ratio, kA the intact-site hop rate and kx the cross-hop rate, is asserted against the long-wavelength decay of a rate matrix. For a side pocket (kx = 0) at 850 K, the output shows diffusion slowed by a factor of about 65 once the widths of the wells are included. A test chain with K = 5 and kx = 1.5 kA shows the opposite effect, with diffusion 2.7 times faster than without the inserted site.

## Numerical check

```python
# RESULT UNDER TEST: relaxing an adatom from above an intact dimer can miss a
# lower site inserted into that dimer, at the same lateral position.
# Model, energies in eV and lengths in angstrom: As atoms at (-d/2,0), (d/2,0);
# Ga at (x,z). W(d) = dimer bond + backbond strain. Each Ga-As bond has energy
# eps*(s^2 - 2*g*s), s = exp(-alpha*(r-r0)); g(d) is reduced by the As-As bond.
# Derived claim: minimum over Ga position is U(d) = W(d) - 2*eps*g(d)^2.
# With inserted/intact population ratio K, intact hop rate kA per direction and
# cross-hop rate kx (inserted to each neighbouring intact site),
# D = L^2*(kA + 2*kx*K)/(1 + K), where L is the cell length.
# This is a round-parameter model, not a calculation of the GaAs slab.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.ndimage import label
from scipy.optimize import minimize_scalar

D_BOND, A_BOND, D_DIMER = 2.0, 1.7, 2.5
K_STRAIN, D_OPEN = 0.4, 4.0
EPS, ALPHA, R0 = 1.2, 1.5, 2.5
C_COMP, D_SWITCH, WIDTH = 0.4, 3.3, 0.12


def bare(d):
    t = np.exp(-A_BOND * (d - D_DIMER))
    return D_BOND * (t * t - 2 * t) + 0.5 * K_STRAIN * (d - D_OPEN) ** 2


def valence(d, width=WIDTH):
    return 1 - C_COMP / (1 + np.exp((d - D_SWITCH) / width))


def energy(x, z, d, eps=EPS, width=WIDTH):
    g = valence(d, width)
    total = bare(d)
    for side in (-1, 1):
        r = np.sqrt((x - side * d / 2) ** 2 + z ** 2)
        s = np.exp(-ALPHA * (r - R0))
        total = total + eps * (s * s - 2 * g * s)
    return total


def reduced(d):
    return bare(d) - 2 * EPS * valence(d) ** 2


def descend(x, z, d, eps=EPS, width=WIDTH):
    """Steepest descent in z and d at fixed lateral position x."""
    step = 1e-5

    def force(_, p):
        fz = energy(x, p[0] - step, p[1], eps, width) \
            - energy(x, p[0] + step, p[1], eps, width)
        fd = energy(x, p[0], p[1] - step, eps, width) \
            - energy(x, p[0], p[1] + step, eps, width)
        return [fz / (2 * step), fd / (2 * step)]

    sol = solve_ivp(force, (0, 1000), [z, d], method="BDF",
                    rtol=1e-7, atol=1e-9)
    assert sol.success
    zf, df = sol.y[:, -1]
    assert np.max(np.abs(force(0, [zf, df]))) < 1e-4
    return zf, df, energy(x, zf, df, eps, width)


# Stationary points of the derived one-dimensional function
opt = {"xatol": 1e-9}
d_int = minimize_scalar(reduced, bounds=(2.4, 2.9), method="bounded",
                        options=opt).x
d_ins = minimize_scalar(reduced, bounds=(3.35, 4.1), method="bounded",
                        options=opt).x
d_sad = minimize_scalar(lambda d: -reduced(d), bounds=(2.8, 3.4),
                        method="bounded", options=opt).x
e_int, e_ins, e_sad = reduced(d_int), reduced(d_ins), reduced(d_sad)
gain, barrier_in, barrier_out = e_int - e_ins, e_sad - e_int, e_sad - e_ins
line = np.linspace(2.2, 4.6, 4801)


def turning_points(values):
    return int(np.sum(np.diff(np.sign(np.diff(values))) != 0))


n_bare, n_ga = turning_points(bare(line)), turning_points(reduced(line))
assert n_bare == 1 and n_ga == 3
assert np.all(R0 - np.log(valence(line)) / ALPHA > line / 2)
assert gain > 0 and barrier_in > 0
d_clean = line[np.argmin(bare(line))]

# Descents in the full model, independent of the reduced function
above = descend(0.0, 5.0, d_clean)
inserted = descend(0.0, 1.7, 3.7)
high_open = descend(0.0, 5.0, 3.7)
assert abs(above[2] - e_int) < 1e-6 and abs(above[1] - d_int) < 1e-3
assert abs(inserted[2] - e_ins) < 1e-6 and abs(inserted[1] - d_ins) < 1e-3
assert high_open[1] < d_sad
scan = []
for x in (0.0, 0.2, 0.4, 0.6):
    up = descend(x, 5.0, d_clean)
    low = descend(x, 1.7, 3.7)
    assert up[1] < d_sad
    scan.append((x, up[2], low[2], up[1], low[1]))
assert scan[1][2] < scan[1][1]
low_starts = [(d, descend(0.0, 1.7, d)[1]) for d in (2.6, 2.8, 3.0, 3.2, 3.4)]

# Counter-case: the same bare dimer, but insertion without a barrier
EPS_EASY, WIDTH_EASY = 3.0, 0.3
easy = descend(0.0, 5.0, d_clean, EPS_EASY, WIDTH_EASY)
assert easy[1] > D_SWITCH

# Lowest connecting energy by flood fill in all three coordinates
xs = np.linspace(-1.5, 1.5, 61)
zs = np.linspace(1.0, 4.5, 141)
ds = np.linspace(2.2, 4.3, 106)
grid = energy(xs[:, None, None], zs[None, :, None], ds[None, None, :])


def nearest(z, d):
    return (int(np.argmin(abs(xs))), int(np.argmin(abs(zs - z))),
            int(np.argmin(abs(ds - d))))


ia, ii = nearest(above[0], above[1]), nearest(inserted[0], inserted[1])
lower, upper = max(grid[ia], grid[ii]), 0.0
neighbours = np.ones((3, 3, 3))
for _ in range(16):
    level = 0.5 * (lower + upper)
    marks, _count = label(grid <= level, structure=neighbours)
    if marks[ia] > 0 and marks[ia] == marks[ii]:
        upper = level
    else:
        lower = level
assert abs(upper - e_sad) < 0.004

# Populations from the configurational integral; harmonic limit as a check
kB = const.k / const.e
T = 850.0
kT = kB * T


def population_ratio(temp):
    weight = np.exp(-(grid - e_ins) / (kB * temp))
    return weight[:, :, ds > d_sad].sum() / weight[:, :, ds <= d_sad].sum()


def hessian_det(z, d):
    p, h = np.array([0.0, z, d]), 1e-3
    eye = np.eye(3) * h
    mat = np.array([[(energy(*(p + a + b)) - energy(*(p + a - b))
                      - energy(*(p - a + b)) + energy(*(p - a - b)))
                     / (4 * h * h) for b in eye] for a in eye])
    assert np.all(np.linalg.eigvalsh(mat) > 0)
    return np.linalg.det(mat)


width_factor = np.sqrt(hessian_det(*above[:2]) / hessian_det(*inserted[:2]))
T_COLD = 100.0
harmonic_cold = width_factor * np.exp(gain / (kB * T_COLD))
cold_ratio = population_ratio(T_COLD) / harmonic_cold
assert abs(cold_ratio - 1) < 0.10   # remaining anharmonicity at 100 K
K_energy = np.exp(gain / kT)
K_config = population_ratio(T)


# Diffusion formula against the long-wavelength decay of a rate matrix
def formula(kA, kx, K):
    return (kA + 2 * kx * K) / (1 + K)


def bloch(kA, kx, K, k_in, q=0.005):
    k_out, c = k_in / K, np.cos(q)
    rates = np.array([[-k_in - 2 * kx * K - 2 * kA * (1 - c),
                       k_out + 2 * kx * c],
                      [k_in + 2 * kx * K * c, -k_out - 2 * kx]])
    return -np.max(np.linalg.eigvals(rates).real) / q ** 2


for kx in (0.0, 0.2, 0.5, 1.5):
    assert abs(bloch(1.0, kx, 5.0, 3.0) / formula(1.0, kx, 5.0) - 1) < 1e-3
fast_cross = bloch(1.0, 1.5, 5.0, 3.0)
assert abs(bloch(1.0, 0.5, 5.0, 3.0) - 1) < 1e-3 and fast_cross > 1

ATTEMPT, E_HOP, CELL_NM = 1e13, 1.2, 0.8
k_hop = ATTEMPT * np.exp(-E_HOP / kT)
k_escape = ATTEMPT * np.exp(-barrier_out / kT)
assert k_escape > 100 * k_hop
D_above = (CELL_NM * 1e-7) ** 2 * k_hop
D_energy = D_above / (1 + K_energy)
D_config = D_above / (1 + K_config)


def log_D(temp):
    b = 1 / (kB * temp)
    return -E_HOP * b - np.log1p(np.exp(gain * b))


dT = 0.1
slope = -(log_D(T + dT) - log_D(T - dT)) \
    / (1 / (kB * (T + dT)) - 1 / (kB * (T - dT)))
E_app = E_HOP + gain * K_energy / (1 + K_energy)
assert abs(slope - E_app) < 1e-5

# Tunnelling estimate: As-pair reduced mass only, which bounds frequency above
M_AS = 74.92
h = 1e-3
curv = (reduced(d_sad + h) - 2 * e_sad + reduced(d_sad - h)) / h ** 2
omega = np.sqrt(-curv * const.e / 1e-20 / (0.5 * M_AS * const.atomic_mass))
wigner = 1 + (const.hbar * omega / (const.k * T)) ** 2 / 24

print(f"As-As bond: depth {D_BOND} eV, range {A_BOND} 1/A, length {D_DIMER} A")
print(f"Strain: stiffness {K_STRAIN} eV/A^2, open spacing {D_OPEN} A")
print(f"Ga-As bond: depth {EPS} eV, range {ALPHA} 1/A, length {R0} A")
print(f"Competition {C_COMP}, switch at {D_SWITCH} A, width {WIDTH} A")
print(f"Stationary points: bare dimer {n_bare}, with Ga {n_ga}")
print(f"Clean dimer length: {d_clean:.3f} A")
print(f"From above: d = {above[1]:.3f} A, Ga height = {above[0]:.3f} A")
print(f"Inserted: d = {inserted[1]:.3f} A, Ga height = {inserted[0]:.3f} A")
print(f"Energy from above: {above[2]:.4f} eV; inserted: {inserted[2]:.4f} eV")
print(f"Saddle: d = {d_sad:.3f} A, energy = {e_sad:.4f} eV")
print(f"Flood-fill connecting energy: {upper:.4f} eV")
print(f"Energy gain on insertion: {gain:.4f} eV")
print(f"Barrier in: {barrier_in:.4f} eV; barrier out: {barrier_out:.4f} eV")
print(f"Opened dimer (3.7 A), Ga at 5 A: final d = {high_open[1]:.3f} A")
print("Lateral scan: x (A), E above (eV), E opened start (eV), final d's (A)")
for row in scan:
    print("  {:.1f}  {:.4f}  {:.4f}  {:.3f}  {:.3f}".format(*row))
print("Ga started low at 1.7 A: starting d (A) -> final d (A)")
for start, end in low_starts:
    print(f"  {start:.1f} -> {end:.3f}")
print(f"Counter-case: Ga bond {EPS_EASY} eV, switch width {WIDTH_EASY} A")
print(f"Counter-case from above: final d = {easy[1]:.3f} A")
print(f"Temperature: {T:.0f} K; kT = {kT:.5f} eV")
print(f"Hop barrier {E_HOP} eV, attempts {ATTEMPT:.0e} 1/s, cell {CELL_NM} nm")
print(f"Intact-site hop rate per direction: {k_hop:.3e} 1/s")
print(f"Mean time before leaving inserted site: {1 / k_escape:.3e} s")
print(f"Population ratio, energies only: {K_energy:.1f}")
print(f"Population ratio, configurational integral: {K_config:.1f}")
print(f"Harmonic width factor inserted/intact: {width_factor:.3f}")
print(f"Integral/harmonic ratio at {T_COLD:.0f} K: {cold_ratio:.3f}")
print(f"D from above-only surface: {D_above:.3e} cm^2/s")
print(f"D with inserted site, energies only: {D_energy:.3e} cm^2/s")
print(f"D with inserted site, configurational: {D_config:.3e} cm^2/s")
print(f"Slowing factor, configurational: {D_above / D_config:.1f}")
print(f"Apparent activation energy, equal prefactors: {E_app:.4f} eV")
print(f"Test chain K=5, kx/kA=1.5: D/(L^2 kA) = {fast_cross:.3f}")
print(f"Tunnelling correction factor, upper estimate: {wigner:.4f}")
print(f"Population factor for 0.1 eV site error: {np.exp(0.1 / kT):.2f}")
print("every check passed")
```

Running it gives:

```
As-As bond: depth 2.0 eV, range 1.7 1/A, length 2.5 A
Strain: stiffness 0.4 eV/A^2, open spacing 4.0 A
Ga-As bond: depth 1.2 eV, range 1.5 1/A, length 2.5 A
Competition 0.4, switch at 3.3 A, width 0.12 A
Stationary points: bare dimer 1, with Ga 3
Clean dimer length: 2.558 A
From above: d = 2.560 A, Ga height = 2.535 A
Inserted: d = 3.667 A, Ga height = 1.717 A
Energy from above: -2.4329 eV; inserted: -2.8048 eV
Saddle: d = 3.077 A, energy = -2.0747 eV
Flood-fill connecting energy: -2.0746 eV
Energy gain on insertion: 0.3719 eV
Barrier in: 0.3582 eV; barrier out: 0.7301 eV
Opened dimer (3.7 A), Ga at 5 A: final d = 2.560 A
Lateral scan: x (A), E above (eV), E opened start (eV), final d's (A)
  0.0  -2.4329  -2.8048  2.560  3.667
  0.2  -2.4177  -2.7064  2.559  3.648
  0.4  -2.3789  -2.5051  2.556  3.615
  0.6  -2.3296  -2.3110  2.553  3.590
Ga started low at 1.7 A: starting d (A) -> final d (A)
  2.6 -> 2.560
  2.8 -> 2.560
  3.0 -> 3.667
  3.2 -> 3.667
  3.4 -> 3.667
Counter-case: Ga bond 3.0 eV, switch width 0.3 A
Counter-case from above: final d = 4.373 A
Temperature: 850 K; kT = 0.07325 eV
Hop barrier 1.2 eV, attempts 1e+13 1/s, cell 0.8 nm
Intact-site hop rate per direction: 7.674e+05 1/s
Mean time before leaving inserted site: 2.132e-09 s
Population ratio, energies only: 160.3
Population ratio, configurational integral: 64.1
Harmonic width factor inserted/intact: 0.430
Integral/harmonic ratio at 100 K: 0.997
D from above-only surface: 4.911e-09 cm^2/s
D with inserted site, energies only: 3.045e-11 cm^2/s
D with inserted site, configurational: 7.542e-11 cm^2/s
Slowing factor, configurational: 65.1
Apparent activation energy, equal prefactors: 1.5696 eV
Test chain K=5, kx/kA=1.5: D/(L^2 kA) = 2.667
Tunnelling correction factor, upper estimate: 1.0077
Population factor for 0.1 eV site error: 3.92
every check passed
```
